# Transition pressure between hafnia polymorphs from the common tangent

Suppose that total energies have been computed for two polymorphs of hafnia, HfO$_2$, at a series of fixed volumes, and the pressure at which one replaces the other is wanted. One must decide which feature of the two curves to use: the line through their minima, the point where they cross, or the line that touches both. One must also know whether a new set of relaxations at fixed pressure is needed. The touching line is the right feature. Its slope, with the sign reversed, is the transition pressure, and the fixed-volume data suffice if their range includes both points of contact.

## The curves and the conditions on them

Let $E_A(V)$ and $E_B(V)$ be the energies of polymorphs $A$ and $B$ at zero temperature. Both $E$ and $V$ are counted per formula unit, and both energies have the same zero. Normalization matters because the unit cells of two polymorphs may hold different numbers of formula units, whereas a transition conserves atoms, not cells.

At each volume, the cell shape and the atomic positions are relaxed. A small change of shape at fixed volume then costs no energy to first order, so there is no shear stress, and the remaining stress is a hydrostatic pressure. Taking compression as positive, the work done on the solid in a small volume change is $dE_i=-P\,dV$, or

$$P=-\frac{dE_i}{dV},\qquad i=A,B. \tag{1}$$

Both curves are taken to be smooth and strictly convex, $E_i''(V)>0$, on the range used. By (1), pressure then falls steadily as volume grows, so each phase has one volume $V_i(P)$ at a given pressure. Zero-point energy is either included in both curves or neglected in both.

The claim is that a line touching $E_A$ at $V_A$ and $E_B$ at $V_B\neq V_A$ has slope $-P_t$, where $P_t$ is the transition pressure.

## First derivation: the pressure is prescribed

Let a loading device, such as a weight on a piston, hold the pressure at $P$. If the solid expands by $dV$, it does work $P\,dV$ on the device, whose energy rises by that amount. The energy of solid and device together is therefore $E_i(V)+PV$, up to a constant. At zero temperature equilibrium minimizes this sum, and its least value is the enthalpy

$$H_i(P)=\min_V\,[E_i(V)+PV]. \tag{2}$$

Setting the derivative with respect to $V$ to zero gives $E_i'(V_i)=-P$, in agreement with (1). The second derivative is $E_i''>0$, so this point is the minimum. The stable phase is the one with the lower enthalpy, and the transition pressure is defined by $H_A(P_t)=H_B(P_t)$.

Now draw the tangent to $E_i$ at $V_i(P)$:

$$L_i(V)=E_i(V_i)+E_i'(V_i)(V-V_i)=E_i(V_i)-P(V-V_i).$$

Collecting the terms that do not contain $V$ gives

$$L_i(V)=[E_i(V_i)+PV_i]-PV=H_i(P)-PV. \tag{3}$$

The slope of the tangent is minus the pressure, and its intercept at $V=0$ is the enthalpy. At $P_t$ the tangents to the two curves have the same slope and the same intercept. They are one line, and its slope is $-P_t$.

The converse also holds. Let the line $a+sV$ touch both curves, so that $E_i'(V_i)=s$ and $E_i(V_i)=a+sV_i$. Choose $P=-s$. Then $V_i$ satisfies the condition for the minimum in (2), and

$$H_i(P)=E_i(V_i)+PV_i=a+sV_i-sV_i=a$$

for both phases. Their enthalpies are equal, so $-s$ is a transition pressure. It is the only one in any range where the same phase stays the denser, as shown below; outside such a range a second common tangent can exist.

Writing out the equality of enthalpies gives $E_A(V_A)+P_tV_A=E_B(V_B)+P_tV_B$. Moving the energies to one side and dividing by $V_B-V_A$ yields the working equations

$$E_A'(V_A)=E_B'(V_B)=\frac{E_B(V_B)-E_A(V_A)}{V_B-V_A}=-P_t. \tag{4}$$

These are two equations for the two unknown volumes.

### Direction and number of crossings

Differentiate $H_i=E_i(V_i)+PV_i$, remembering that $V_i$ depends on $P$:

$$\frac{dH_i}{dP}=[E_i'(V_i)+P]\frac{dV_i}{dP}+V_i=V_i(P). \tag{5}$$

The bracket vanishes at the minimum. Hence $H_B-H_A$ changes with pressure at the rate $V_B(P)-V_A(P)$. If $B$ is the denser phase throughout the range, the difference falls steadily. It can vanish at most once, and $B$ is stable above the crossing. If $A$ also has the lower energy at its minimum, the difference is positive at $P=0$ and any crossing lies at positive pressure. If the denser phase is already the ground state, a crossing can occur only under tension.

### A model pair

For a numerical case, take two model polymorphs with round parameters, which are not data for hafnia. Each follows the Birch–Murnaghan curve whose bulk modulus has pressure derivative 4 at zero pressure:

$$E=E_0+\tfrac98 V_0B_0(\eta-1)^2,\qquad \eta=(V_0/V)^{2/3}. \tag{6}$$

Here $E_0$, $V_0$ and $B_0$ are the energy, volume and bulk modulus at the minimum. Since $d\eta/dV=-2\eta/(3V)$, equation (1) gives

$$P=\tfrac94V_0B_0(\eta-1)\frac{2\eta}{3V}=\tfrac32B_0\left[\left(\tfrac{V_0}{V}\right)^{7/3}-\left(\tfrac{V_0}{V}\right)^{5/3}\right].$$

The parameters are:

- $A$: $E_0=0$, $V_0=35.0$ Å$^3$, $B_0=200$ GPa.
- $B$: $E_0=0.08$ eV, $V_0=33.0$ Å$^3$, $B_0=250$ GPa.

Solving (4) numerically gives the touching volumes $V_A=33.8901$ Å$^3$ and $V_B=32.1499$ Å$^3$, with energies $0.023180$ and $0.097845$ eV. The extra digits are kept so that the arithmetic can be followed. The slope is

$$\frac{0.097845-0.023180}{32.1499-33.8901}=\frac{0.074665}{-1.7402}=-0.042906\ \text{eV/Å}^3.$$

With 1 eV/Å$^3$ = 160.2177 GPa, this means $P_t=6.87$ GPa. Minimizing (2) numerically and searching for equal enthalpies gives the same pressure. So does the lower convex hull of the sampled energies, a construction that uses neither derivatives nor enthalpies.

The difference $H_B-H_A$ is 80.0 meV at zero pressure, 20.7 meV at 5 GPa and −33.0 meV at 10 GPa. By (5), its average slope over an interval is the average volume difference there. The first interval gives $-0.0593\ \text{eV}/5\ \text{GPa}$, or about −1.90 Å$^3$. The second gives about −1.72 Å$^3$. The volume advantage of $B$ shrinks under pressure.

### What the minima alone can tell

This shrinkage decides how well the line through the minima serves. At $P=0$ the enthalpy is $E_0$ and its slope is $V_0$. The definition $B_0=-V\,dP/dV$ at the minimum gives $dV/dP=-V_0/B_0$, which by (5) is the second derivative of $H$. The Taylor series to second order is therefore

$$H_i(P)\approx E_{0i}+PV_{0i}-\frac{P^2V_{0i}}{2B_{0i}}. \tag{7}$$

Write $\Delta$ for the value in $B$ minus that in $A$. Keeping the first two terms and setting $\Delta H=0$ gives

$$P_t\approx-\frac{\Delta E_0}{\Delta V_0}=\frac{0.08\ \text{eV}}{2.0\ \text{Å}^3}=0.040\ \text{eV/Å}^3=6.41\ \text{GPa}.$$

This is minus the slope of the line through the minima, and it is 7% below the full result. The reason follows from integrating (5) from zero to $P_t$:

$$0=\Delta E_0+\int_0^{P_t}(V_B-V_A)\,dP,\qquad P_t=\frac{\Delta E_0}{\langle V_A-V_B\rangle},$$

where the angle brackets denote the average over that pressure interval. The line through the minima replaces this average by its zero-pressure value, 2.0 Å$^3$. The true difference has fallen to 1.74 Å$^3$ at the transition, so the estimate divides by too large a number.

The quadratic term repairs most of this. The ratios $V_0/B_0$ are $35/200=0.175$ and $33/250=0.132$ Å$^3$/GPa, with difference $-0.043$. With $0.08$ eV $=12.817$ GPa Å$^3$, the condition $\Delta H=0$ becomes

$$12.817-2.0\,P+0.0215\,P^2=0,$$

with $P$ in GPa. The smaller root is 6.92 GPa, which is 0.7% above the full result. The larger root does not tend to zero with $\Delta E_0$, and it lies far outside the range where a low-pressure expansion can be trusted.

Two limits follow. If both solids are made very stiff at fixed $E_0$ and $V_0$, the quadratic term vanishes, the touching points move to the minima and the simple estimate becomes correct. If instead $\Delta E_0\to0$ at fixed $\Delta V_0\neq0$, then $P_t\to0$ and the common tangent becomes horizontal.

## Second derivation: the volume is prescribed

Now enclose the material in a rigid container, so that its mean volume per formula unit is $v$. No pressure is imposed and no enthalpy is needed. The solid may divide into a fraction $x$ of phase $B$ and a fraction $1-x$ of phase $A$, with volumes $v_B$ and $v_A$ per formula unit. If the energy of the boundaries between them is neglected,

$$e=(1-x)E_A(v_A)+xE_B(v_B),\qquad (1-x)v_A+xv_B=v. \tag{8}$$

Equilibrium minimizes $e$ under the volume constraint. Add the constraint with a multiplier $\lambda$ and make

$$e+\lambda[(1-x)v_A+xv_B-v]$$

stationary. The derivatives with respect to $v_A$, $v_B$ and $x$ give

$$(1-x)[E_A'(v_A)+\lambda]=0,\qquad x[E_B'(v_B)+\lambda]=0,$$

$$E_B(v_B)-E_A(v_A)+\lambda(v_B-v_A)=0.$$

When both phases are present, neither $x$ nor $1-x$ is zero, so both slopes equal $-\lambda$. The third equation says that the chord between the two points has the same slope. These are the conditions for a common tangent, with $v_A=V_A$ and $v_B=V_B$.

A stationary point need not be a minimum, but convexity settles the matter. Let $L(V)$ be the common tangent. A strictly convex curve lies above its tangent except at the point of contact, so $E_A\ge L$ and $E_B\ge L$. For any division allowed by (8),

$$e\ge(1-x)L(v_A)+xL(v_B)=L\big((1-x)v_A+xv_B\big)=L(v).$$

The first equality holds because $L$ is a straight line. The bound is reached when the phases sit at $V_A$ and $V_B$. For $v$ between these volumes, the constraint then fixes the fraction:

$$x=\frac{V_A-v}{V_A-V_B}. \tag{9}$$

The least energy is thus $e_{\min}(v)=L(v)$. The pressure on the container is minus its derivative:

$$P=-\frac{de_{\min}}{dv}=-\frac{E_B(V_B)-E_A(V_A)}{V_B-V_A}. \tag{10}$$

It does not depend on $v$. Compression from $V_A$ to $V_B$ converts $A$ into $B$ at constant pressure, while each phase keeps its own volume. This constant pressure of coexistence is the transition pressure, and (10) is minus the slope of the common tangent.

For the model pair, choose $v=33.0$ Å$^3$. Equation (9) gives

$$x=\frac{33.8901-33.0}{33.8901-32.1499}=\frac{0.8901}{1.7402}=0.5115,$$

and the energy of the mixture is

$$0.4885\times0.023180+0.5115\times0.097845=0.0614\ \text{eV}.$$

Pure $A$ squeezed to this volume has 0.0787 eV, and pure $B$ has 0.0800 eV. The mixture is lower than the better of the two by 17 meV. Direct numerical minimization of (8), with no tangent supplied, gives the same mixture energy and again 6.87 GPa.

These numbers also show why the crossing of the two energy curves is not the transition. At 33.0 Å$^3$ the two energies differ by only 1.3 meV, yet the pressures differ greatly. Phase $B$ is at its minimum, where the pressure is zero. Phase $A$ is compressed beyond its touching volume, so its pressure exceeds 6.87 GPa. Placed side by side, $A$ would expand and compress $B$.

## What each derivation assumes

Both derivations use zero temperature, hydrostatic stress, convex curves and a common normalization. They differ in what is held fixed and in what the solid is allowed to do.

The first compares two uniform solids under the same pressure. It never requires them to touch, so boundary energy does not enter. It establishes which phase has the lower enthalpy, but does not say how one turns into the other. A barrier to the transformation can keep the old phase in place beyond $P_t$, and the observed pressure may then differ on loading and unloading.

The second requires the phases to coexist and exchange material, and it requires their energies to add. Boundary energy grows with the area of the boundaries, so its share per formula unit becomes small for large regions. Elastic strain is different: if the lattices are forced to match across a boundary, the strain may fill the volume and need not become negligible. Equation (8) then fails. In return for its stronger assumptions, this derivation supplies the fractions (9) and the constant pressure during conversion. The multiplier $\lambda$ is the link between the two: it is an unknown here, and the prescribed pressure in the first derivation.

The result inherits any error in the relative energy of the phases. If $E_B$ is shifted by a small $\delta$, the condition $H_B-H_A+\delta=0$ and equation (5) give, to first order,

$$\delta P_t=\frac{\delta}{V_A-V_B}.$$

For the model pair, an error of 10 meV per formula unit moves the transition by $0.010/1.74$ eV/Å$^3$, or about 0.9 GPa. A small volume difference makes the pressure sensitive to the energy method used.

### A third polymorph

Both derivations considered two phases, and hafnia has more. Let a polymorph $C$ have its least height above the common tangent equal to $h$. Since $L(V)=H_A(P_t)-P_tV$,

$$h=\min_V[E_C(V)+P_tV]-H_A(P_t)=H_C(P_t)-H_A(P_t). \tag{11}$$

Suppose that $h>0$ and that $V_B(P)<V_C(P)<V_A(P)$ over the range. By (5), $H_C-H_A$ falls with pressure, so it is even larger below $P_t$ than at $P_t$. In the same way, $H_C-H_B$ rises with pressure and stays positive above $P_t$. Phase $C$ is then stable at no pressure in the range.

Take $C$ with $E_0=0.07$ eV, $V_0=34.0$ Å$^3$ and $B_0=220$ GPa. Its energy minimum lies below that of $B$, yet $h=30$ meV. The required order of volumes holds at all pressures sampled from −5 to 30 GPa, and $C$ is not the stable phase at any of them. Lowering its curve by $h$, to $E_0\approx0.040$ eV, brings it into contact with the tangent. At $E_0=0.03$ eV it lies partly below the line, and the single transition is replaced by two: $A$ to $C$ at 5.05 GPa and $C$ to $B$ at 8.80 GPa. The old tangent still marks equal enthalpies of $A$ and $B$, but no longer an equilibrium transition of the whole system.

For the polar phase of hafnia used in memory capacitors, such a test would concern the bulk crystal under hydrostatic pressure. A thin film can also carry surface energy, in-plane strain and the energy of an applied field. These terms are absent from $E(V)$, so a phase excluded by the tangent is not thereby excluded from a film. The values behind the model pair and the third phase are collected in the numerical output.

## Numbers as computed

```
1 eV/A^3 = 160.2177 GPa
A: E0 = 0.00 eV, V0 = 35.0 A^3, B0 = 200 GPa
B: E0 = 0.08 eV, V0 = 33.0 A^3, B0 = 250 GPa
C: E0 = 0.07 eV, V0 = 34.0 A^3, B0 = 220 GPa
touching volume on A: 33.8901 A^3
touching volume on B: 32.1499 A^3
energy of A at its touching point: 0.023180 eV
energy of B at its touching point: 0.097845 eV
energy difference B - A: 0.074665 eV
volume difference B - A: -1.7402 A^3
slope of common tangent: -0.042906 eV/A^3
intercept of tangent at V = 0: 1.477276 eV
enthalpy of A at Pt: 1.477276 eV
enthalpy of B at Pt: 1.477276 eV
Pt from equal enthalpies: 6.8743 GPa
Pt from tangent equations: 6.8743 GPa
Pt from convex hull: 6.8743 GPa
Pt from mixture energies: 6.8743 GPa
H_B - H_A at 0 GPa: 80.00 meV
H_B - H_A at 5 GPa: 20.73 meV
H_B - H_A at 10 GPa: -32.97 meV
mean volume of mixture: 33.0 A^3
share of B in mixture: 0.5115
energy of mixture: 0.061370 eV
energy of pure A at that volume: 0.078669 eV
energy of pure B at that volume: 0.080000 eV
estimate from line through minima: 6.4087 GPa
estimate with quadratic term: 6.9241 GPa
least height of C above tangent: 29.85 meV
H_C - H_A at Pt: 29.85 meV
E0 of C at which it reaches the tangent: 0.0402 eV
lowered C: E0 = 0.03 eV
A to lowered C: 5.050 GPa
lowered C to B: 8.796 GPa
pressure range tested: -5 to 30 GPa
```
